# Surface potential of the ideal MOS capacitor: limits and scaling

## 1. Premises and equation

**System.** Metal / SiO$_2$ / n-type 4H-SiC, one-dimensional, in equilibrium. The oxide carries no charge and no current. The semiconductor is semi-infinite and uniformly doped, with fully ionized donors and Boltzmann carriers.

**Conventions.**

- $\psi$ is zero in the neutral bulk; $\psi_s$ is its value at the interface; $x$ points into the semiconductor.
- $V=V_G-V_{FB}$, where $V_{FB}$ is the gate voltage at $\psi_s=0$.
- $\phi_t=k_BT/q$, with $q>0$. $C_{ox}=\varepsilon_{ox}/t_{ox}$ per area.
- Bulk densities are $n_0$ and $p_0$, with $r=p_0/n_0=(n_i/n_0)^2\le 1$.
- $V>0$ accumulates electrons; $V<0$ depletes, then inverts.

**First integral.** Neutrality gives $N_D=n_0-p_0$, so with $u=\psi/\phi_t$

$$\rho=q\left[p_0(e^{-u}-1)-n_0(e^{u}-1)\right].$$

Multiply $\psi''=-\rho/\varepsilon_s$ by $\psi'$ and integrate from the bulk, where $\psi=\psi'=0$:

$$\psi'^2=\frac{2qn_0\phi_t}{\varepsilon_s}F^2(u),\qquad F^2=e^{u}-1-u+r\,(e^{-u}-1+u).$$

**Gauss's law.** The semiconductor charge per area is $Q_s=\varepsilon_s\psi'(0)$, and the oxide drop is $-Q_s/C_{ox}$. Since $\psi$ decays into the bulk, $\psi'(0)$ has the sign opposite to $\psi_s$. From here on $u$ denotes $\psi_s/\phi_t$. Potential balance $V=\psi_s-Q_s/C_{ox}$ becomes

$$V-\psi_s=\operatorname{sgn}(\psi_s)\,\gamma\sqrt{\phi_t}\,F(u),\qquad \gamma=\frac{\sqrt{2q\varepsilon_s n_0}}{C_{ox}},\quad F\ge 0.$$

Squared: $(V-\psi_s)^2=\gamma^2\phi_tF^2(u)$, subject to $0<\psi_s/V<1$ for $V\ne0$.

## 2. Dimensional analysis

The equation contains seven quantities: $\psi_s, V,\phi_t,qn_0,qp_0,\varepsilon_s,C_{ox}$. Three dimensions (charge, voltage, length) leave four groups:

$$u=\frac{\psi_s}{\phi_t},\quad v=\frac{V}{\phi_t},\quad r,\quad \lambda=\frac{\gamma}{\sqrt{2\phi_t}}=\frac{\varepsilon_s}{\varepsilon_{ox}}\frac{t_{ox}}{L_D},\quad L_D=\sqrt{\frac{\varepsilon_s\phi_t}{qn_0}}.$$

The balance reads

$$v=u+\lambda\,G(u),\qquad G(u)=\operatorname{sgn}(u)\sqrt{2F^2(u)}.$$

**One root.** $(F^2)'=e^u-1+r(1-e^{-u})$ has the sign of $u$, so $G$ increases strictly. The right side then increases strictly from $-\infty$ to $\infty$. One $u$ belongs to each $v$; it has the sign of $v$, and $|u|<|v|$ for $v\neq0$.

**Why the side condition stays.** Squaring adds the branch $v=u-\lambda G(u)$. Its roots of the same sign as $v$ have $|u|>|v|$, so the condition removes them.

**Scaling.** At fixed permittivities $\lambda\propto t_{ox}\,n_0^{1/2}T^{-1/2}$, while $\gamma^2\propto t_{ox}^2n_0$ does not contain $T$. Where the $r$ terms can be dropped, $t_{ox}\to\kappa t_{ox}$ with $n_0\to n_0/\kappa^2$ leaves $\psi_s(V)$ unchanged.

## 3. Small and large gate voltage

### Near flat band

With $s=\sqrt{1+r}$, expansion of $2F^2=(1+r)u^2+\frac{1-r}{3}u^3+\dots$ gives

$$v=(1+\lambda s)u+\frac{\lambda(1-r)}{6s}u^2+\dots$$

Inversion of the series:

$$u=\frac{v}{1+\lambda s}-\frac{\lambda(1-r)}{6s}\frac{v^2}{(1+\lambda s)^3}+O(v^3).$$

For $r\to0$ the first term is $\psi_s=V/(1+\gamma/\sqrt{2\phi_t})$. The second term is negative for both signs of $v$: it reduces $|u|$ in accumulation and raises it in depletion.

### Accumulation, $v\to+\infty$

For $r\to0$ the balance is $e^u=(v-u)^2/(2\lambda^2)+1+u$. The leading law and its first correction at fixed $\lambda$ are

$$u_0=2\ln\frac{v}{\sqrt2\,\lambda},\qquad u\simeq u_0\left(1-\frac{2}{v}\right).$$

The correction comes from $2\ln(1-u/v)\simeq-2u_0/v$.

### Depletion

Set $a=-u>0$, $w=-v>0$. Dropping $e^{-a}$ and the $r$ terms gives $w-a=\lambda\sqrt{2(a-1)}$. This is quadratic in $\sqrt{a-1}$; its positive root yields

$$a=w+\lambda^2-\lambda\sqrt{\lambda^2+2(w-1)}.$$

In volts:

$$|\psi_s|=|V|+\frac{\gamma^2}{2}-\gamma\sqrt{\frac{\gamma^2}{4}+|V|-\phi_t}.$$

Two sub-regimes:

- $\lambda\ll w\ll\lambda^2$: $\;a=1+\dfrac{(w-1)^2}{2\lambda^2}-\dfrac{(w-1)^3}{2\lambda^4}+\dots$ The oxide takes most of the voltage.
- $w\gg\lambda^2$ and $w\gg1$: $\;a=w-\lambda\sqrt{2w}+\lambda^2+\dots$ The semiconductor takes most of it.

### Inversion

Keep $re^{a}$ and define $u_F=\ln(n_0/n_i)=-\tfrac12\ln r$. Then

$$a=2u_F+\ln\left[\frac{(w-a)^2}{2\lambda^2}-a+1\right].$$

For $w\to\infty$ the leading law is $a_L=2u_F+2\ln\dfrac{w}{\sqrt2\lambda}$. Inserting $a_L$ on the right side gives the corrected value.

## 4. Small and large $\lambda$, $r$ and $\phi_t$

**Thin oxide, $\lambda\to0$ at fixed $v$ and $r$.** Iterating $u=v-\lambda G(u)$:

$$u=v-\lambda G(v)+\lambda^2\left[e^{v}-1+r(1-e^{-v})\right]+O(\lambda^3).$$

The bracket is $GG'=(F^2)'$. 

**Thick oxide or heavy doping, $\lambda\to\infty$ at fixed $v$, $r\to0$.**

$$u=\frac{v}{\lambda}-\frac{1}{\lambda^2}\left(v+\frac{v^2}{6}\right)+O(\lambda^{-3}).$$

The flat-band slope $1/(1+\lambda)$ equals one half at $\lambda=1$, that is at $t_{ox}=(\varepsilon_{ox}/\varepsilon_s)L_D$.

**Minority ratio.** For $r\to0$ the flat-band slope is $1/(1+\lambda+\lambda r/2+\dots)$. At the other end, $r=1$, $F^2=4\sinh^2(u/2)$ and

$$v=u+2\sqrt2\,\lambda\sinh(u/2),$$

which is odd in $u$: the quadratic term of the series near flat band vanishes.

**Thermal voltage, depletion.** At fixed $\gamma$ and $V$,

$$|\psi_s|=|V|+\frac{\gamma^2}{2}-\gamma S+\frac{\gamma\phi_t}{2S}+O(\phi_t^2),\qquad S=\sqrt{\frac{\gamma^2}{4}+|V|}.$$

## 5. Crossovers

Crossovers 1 to 3 are the points where two leading laws, or two leading terms, are equal.

1. **Linear to depletion.** $|G|=a$ meets $|G|=\sqrt{2a}$ at $a=2$. Hence $|V|=2(1+\lambda)\phi_t$.
2. **Oxide-dominated to semiconductor-dominated depletion.** $w^2/(2\lambda^2)=w$ gives $w=2\lambda^2$, that is $|V|=\gamma^2$. With $\phi_t$ dropped, $|\psi_s|/|V|=(3-\sqrt5)/2$ there.
3. **Depletion to inversion.** $re^{a}=a$ on its larger root, so $a_\times=2u_F+\ln a_\times\simeq2u_F+\ln(2u_F)$. The gate voltage is $|V|=\phi_t\left[a_\times+\lambda\sqrt{2(2a_\times-1)}\right]$.
4. **Linear to accumulation.** $G=u$ and $G=\sqrt2\,e^{u/2}$ do not meet for $u>0$, because $u^2e^{-u}\le4/e^2<2$. The scale is taken where the logarithmic law starts from $u_0=0$: $V=\sqrt2\lambda\phi_t=\gamma\sqrt{\phi_t}$.

Crossovers 1 and 2 coincide when $\lambda^2=1+\lambda$, so $\lambda=(1+\sqrt5)/2$. Below this value the quadratic sub-regime has no window.

## 6. Numbers for the SiC capacitor

**Inputs.** $t_{ox}$ = 50 nm, $N_D$ = 10¹⁶ cm$^{-3}$, $T$ = 300 K. The gap is 3.26 eV (compiled value, Deguchi 2016, temperature not stated), assumed to hold at this $T$. Assumed model parameters: relative permittivities 10 (semiconductor) and 4 (oxide), and effective densities of states $N_c$ = 2 × 10¹⁹ cm$^{-3}$ and $N_v$ = 2 × 10¹⁹ cm$^{-3}$. All results below are those of this model.

From $n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT}$:

| Quantity | Value |
|---|---|
| $\phi_t$ | 25.9 mV |
| $L_D$ | 37.8 nm |
| $\gamma$ | 0.752 V$^{1/2}$ |
| $\lambda$ | 3.31 |
| $n_i$ | 8.28 × 10⁻⁹ cm$^{-3}$ |
| $r$ | 6.86 × 10⁻⁴⁹ |
| $2\phi_F=2u_F\phi_t$ | 2.87 V |

Since $n_0=N_D/(1-r)$, $n_0$ is set to $N_D$.

**Crossover voltages.**

| Crossover | $V$ (V) |
|---|---|
| linear to accumulation | 0.121 |
| linear to depletion | −0.223 |
| oxide- to semiconductor-dominated | −0.565 |
| depletion to inversion | −4.82 |

At the last one $|\psi_s|$ = 2.99 V, above $2\phi_F$ by $\phi_t\ln a_\times$ = 0.123 V.

**Solutions against the limiting laws.** The column "root" solves the balance of section 2 numerically.

| $V$ (V) | Law | $\psi_s$ leading (V) | with correction (V) | root (V) |
|---|---|---|---|---|
| +2 | accumulation | 0.1451 | 0.1413 | 0.1420 |
| +0.05 | near flat band | 0.01161 | 0.01094 | 0.01097 |
| −0.05 | near flat band | −0.01161 | −0.01228 | −0.01230 |
| −2 | thermal voltage, depletion | −1.182 | −1.189 | −1.189 |
| −6 | inversion | −3.069 | −3.026 | −3.027 |

The corrected laws agree with the roots to within one per cent in every row. The surface electron density at +2 V is 2.43 × 10¹⁸ cm$^{-3}$, below $N_c$; the surface hole density at −6 V is 4.89 × 10¹⁸ cm$^{-3}$, below $N_v$.

**An extra root of the squared equation.** At $V$ = −0.05 V the squared form is also satisfied by $\psi_s$ = −0.639 V. It has the sign of $V$ but $|\psi_s|>|V|$, so the side condition rejects it.

**Thickness at fixed $V$ = −2 V.** The surface cannot reach $2\phi_F$, because $|\psi_s|<|V|<2\phi_F$. The regimes follow from crossovers 1 and 2:

- $t_{ox}$ below 94.0 nm: semiconductor-dominated. As $t_{ox}\to0$, $|\psi_s|\to|V|$ with the deficit $\gamma\sqrt{|V|-\phi_t}\propto t_{ox}$, up to $e^{-w}$ and $r$ terms.
- Between that value and 570 nm: oxide-dominated. For $\lambda\ll w\ll\lambda^2$ the leading law is $|\psi_s|\simeq V^2/\gamma^2\propto t_{ox}^{-2}$.
- Above: linear. For $\lambda\gg w$ the leading law is $|\psi_s|\simeq|V|/(1+\lambda)$, which tends to $|V|/\lambda\propto t_{ox}^{-1}$.

The flat-band slope is one half at 15.1 nm, and the quadratic window of section 5 opens at 24.5 nm.

**Doping at fixed $t_{ox}$ and $V$ = −2 V.** Crossover 2 lies at $N_D=C_{ox}^2|V|/(2q\varepsilon_s)$ = 3.54 × 10¹⁶ cm$^{-3}$. One decade of doping shifts $2\phi_F$ by $2\phi_t\ln10$ = 119 mV and multiplies $\gamma^2$ by ten: the inversion potential is logarithmic in $N_D$, the depletion crossover linear.